# The acoustic sum rule for Born charges and spurious polarization: test program

```python
"""Acoustic sum rule for Born effective charges.
Result under test: the charges Z* = d(dipole)/d(ion position) add to zero in a
neutral insulating crystal and to Q times the unit tensor in a finite ion.
A nonzero sum S predicts a false cell dipole S*t for a rigid translation t.
For perturbative charges on a k mesh, S = 2 * mean(d2E/dk2), E = filled band.
Model: 1D crystal, period a, Gaussian wells A and B, ion charges +1 and +1,
two independent electrons per cell. Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf

a = 6.0
width = 0.7
depths = np.array([0.9, 0.5])
sites = np.array([0.0, 2.4])
ion_charge = 1.0
recip = 2*np.pi/a
index = np.arange(-12, 13)
G = recip*index
FINE = 61


def sample_well(ion, position, npts, derivative=False):
    """Periodic well on a real-space grid, or its derivative by ion position."""
    x = a*np.arange(npts)/npts
    y = x[:, None] - position - a*np.arange(-5, 6)[None, :]
    well = -depths[ion]*np.exp(-y**2/(2*width**2))
    if derivative:
        well = well*y/width**2
    return well.sum(axis=1)


def plane_wave_matrix(samples):
    npts = len(samples)
    coef = np.fft.fft(samples)/npts
    n = index[:, None] - index[None, :]
    return np.where(abs(n) <= npts//2, coef[n % npts], 0.0)


def potential(pos, npts=FINE):
    return plane_wave_matrix(sum(sample_well(i, pos[i], npts)
                                 for i in range(2)))


def solve(k, V):
    return np.linalg.eigh(V + np.diag((k + G)**2/2))


def response_charges(nk):
    """Born charges from first-order perturbation theory on nk k points."""
    V = potential(sites)
    dV = [plane_wave_matrix(sample_well(i, sites[i], FINE, True))
          for i in range(2)]
    slope = np.zeros(2)
    for k in recip*np.arange(nk)/nk:
        E, C = solve(k, V)
        c0, Cm = C[:, 0], C[:, 1:]
        v_m0 = Cm.conj().T @ ((k + G)*c0)
        for i in range(2):
            dV_0m = c0.conj() @ dV[i] @ Cm
            slope[i] -= 2*np.sum(dV_0m*v_m0/(E[0] - E[1:])**2).imag/nk
    return ion_charge - 2*slope


def cell_dipole(pos, nk, npts=FINE):
    """Ion dipole minus twice the Wannier centre from the discrete Berry phase."""
    V = potential(pos, npts)
    u = [solve(k, V)[1][:, 0] for k in recip*np.arange(nk)/nk]
    u.append(np.append(u[0][1:], 0.0))
    product = 1.0 + 0.0j
    for left, right in zip(u[:-1], u[1:]):
        link = np.vdot(left, right)
        product *= link/abs(link)
    centre = -np.angle(product)*a/(2*np.pi)
    return ion_charge*np.sum(pos) - 2*centre


def slope_along(direction, nk, npts=FINE, h=0.005):
    """Fourth-order central difference of the cell dipole."""
    d = np.array(direction, float)

    def f(s):
        return cell_dipole(sites + s*h*d, nk, npts)
    return (8*(f(1) - f(-1)) - (f(2) - f(-2)))/(12*h)


def berry_charges(nk, npts=FINE):
    return np.array([slope_along([1, 0], nk, npts),
                     slope_along([0, 1], nk, npts)])


# Band structure: gap, Fourier coefficients, curvature
V0 = potential(sites)
dense = np.array([solve(k, V0)[0][:2] for k in recip*np.arange(128)/128])
gap = dense[:, 1].min() - dense[:, 0].max()
assert gap > 0.01
band_fourier = np.fft.fft(dense[:, 0]).real/128


def mean_curvature(nk, h=0.002):
    def E(k):
        return solve(k, V0)[0][0]
    return np.mean([(-E(k+2*h) + 16*E(k+h) - 30*E(k) + 16*E(k-h) - E(k-2*h))
                    / (12*h*h) for k in recip*np.arange(nk)/nk])


print(f"period {a:.1f} bohr, well width {width:.1f} bohr")
print(f"well depths A, B: {depths[0]:.1f}, {depths[1]:.1f} hartree")
print(f"ion positions A, B: {sites[0]:.1f}, {sites[1]:.1f} bohr")
print(f"band gap: {gap:.4f} hartree")
print("Perturbative charges (e) on N k points; curvature in 1/m_e")
print("  N      Z_A        Z_B        sum S      2*mean curvature")
for nk in (4, 6, 8, 12, 16):
    Z = response_charges(nk)
    curv = 2*mean_curvature(nk)
    fourier = -4*sum((m*a)**2*band_fourier[m] for m in range(nk, 49, nk))
    assert abs(Z.sum() - curv) < 1e-6
    assert abs(Z.sum() - fourier) < 1e-6
    print(f"{nk:3d} {Z[0]:10.6f} {Z[1]:10.6f} {Z.sum():12.3e} {curv:12.3e}")

Z_ref = response_charges(60)
assert abs(Z_ref.sum()) < 1e-8
print(f"converged (N=60) Z_A, Z_B: {Z_ref[0]:.6f}, {Z_ref[1]:.6f} e")

# Independent road to the charges: finite displacements and Berry phases
b60, b120 = berry_charges(60), berry_charges(120)
Z_berry = (4*b120 - b60)/3
assert np.allclose(Z_berry, Z_ref, atol=1e-5)
print(f"Berry phase, extrapolated Z_A, Z_B: "
      f"{Z_berry[0]:.6f}, {Z_berry[1]:.6f} e")
b4 = berry_charges(4)
assert abs(b4.sum()) < 1e-7
assert abs(b4[0] - Z_ref[0]) > 100*abs(b4.sum())
print(f"Berry phase, N=4: Z_A, Z_B: {b4[0]:.6f}, {b4[1]:.6f} e")
print(f"Berry phase, N=4: |sum| below 1e-7 e: {abs(b4.sum()) < 1e-7}")

# False dipole predicted from the N=4 perturbative charges
t = 0.1
Z4 = response_charges(4)
S4 = Z4.sum()
assert abs(S4) > 1e-4
true_change = cell_dipole(sites + t, 4) - cell_dipole(sites, 4)
assert abs(true_change) < 1e-9
au_dipole = physical_constants['atomic unit of electric dipole mom.'][0]
print(f"rigid translation t: {t:.1f} bohr, N=4 perturbative charges")
print(f"false cell dipole S*t: {S4*t:.4e} e bohr = {S4*t*au_dipole:.3e} C m")
print(f"false 1D polarization S*t/a: {S4*t/a:.4e} e")
print(f"direct Berry change below 1e-9 e bohr: {abs(true_change) < 1e-9}")

# One relative displacement described in two frames
base = cell_dipole(sites, 60)
move_A = cell_dipole(sites + [t, 0], 60) - base
move_B = cell_dipole(sites - [0, t], 60) - base
assert abs(move_A - move_B) < 1e-9
Zc = Z4 - S4/2
print("relative displacement 0.1 bohr, cell dipole in e bohr:")
print(f"  N=4 charges, A moves +t: {Z4[0]*t:.6f}")
print(f"  N=4 charges, B moves -t: {-Z4[1]*t:.6f}")
print(f"  N=4 charges after equal-share correction: {Zc[0]*t:.6f}")
print(f"  converged linear charge: {Z_ref[0]*t:.6f}")
print(f"  direct Berry phase N=60, A moves +t: {move_A:.6f}")
print(f"  direct Berry phase N=60, B moves -t: {move_B:.6f}")
print(f"corrected N=4 charges Z_A, Z_B: {Zc[0]:.6f}, {Zc[1]:.6f} e")

# Potential known only on a coarse fixed grid: invariance is truly broken
coarse = 7
step = a/coarse
Zg = berry_charges(60, coarse)
rigid_slope = slope_along([1, 1], 60, coarse)
assert abs(Zg.sum() - rigid_slope) < 1e-6
assert abs(Zg.sum()) > 1e-5
print(f"coarse grid: {coarse} points, step {step:.4f} bohr")
print(f"coarse-grid Z_A, Z_B, sum: {Zg[0]:.6f}, {Zg[1]:.6f}, "
      f"{Zg.sum():.4e} e")
print("shift/step, computed dipole change, linear S*t (e bohr)")
base_grid = cell_dipole(sites, 60, coarse)
for fraction in (0.05, 0.25, 0.5, 0.75, 1.0):
    shift = fraction*step
    change = cell_dipole(sites + shift, 60, coarse) - base_grid
    shown = 0.0 if abs(change) < 1e-10 else change
    print(f"  {fraction:.2f} {shown:12.4e} {Zg.sum()*shift:12.4e}")
assert abs(change) < 1e-9


# Full tensor rule for a charged finite system with interacting electrons
def ion_dipole(coords):
    mol = gto.M(atom=[['O', coords[0]], ['H', coords[1]]], unit='Bohr',
                basis='6-31g', charge=-1, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 100
    mf.kernel()
    assert mf.converged
    with mol.with_common_orig((0.0, 0.0, 0.0)):
        r = mol.intor('int1e_r')
    return (mol.atom_charges() @ mol.atom_coords()
            - np.einsum('xij,ji->x', r, mf.make_rdm1()))


geometry = np.array([[0.0, 0.0, 0.0], [0.6, 1.0, 1.4]])
tensors = np.zeros((2, 3, 3))
h = 0.01
for atom in range(2):
    for axis in range(3):
        d = np.zeros((2, 3))
        d[atom, axis] = h
        tensors[atom, :, axis] = (ion_dipole(geometry + d)
                                  - ion_dipole(geometry - d))/(2*h)
total = tensors.sum(axis=0)
assert np.allclose(total, -np.eye(3), atol=2e-4)
assert abs(tensors[0, 0, 1]) > 1e-3
bond = np.linalg.norm(geometry[1] - geometry[0])
print(f"OH- RHF/6-31G, H at (0.6, 1.0, 1.4), bond {bond:.4f} bohr")
print("tensor elements xx, yy, zz, xy, xz, yz (e)")
for name, T in (("O", tensors[0]), ("H", tensors[1]), ("sum", total)):
    vals = [T[0, 0], T[1, 1], T[2, 2], T[0, 1], T[0, 2], T[1, 2]]
    print(f"  {name:3s} " + " ".join(f"{round(v, 4) + 0.0:8.4f}" for v in vals))
error = np.abs(total + np.eye(3)).max()
print(f"largest deviation of sum from -1 times unit tensor: {error:.1e} e")
print("all tests passed")
```

Running it gives:

```
period 6.0 bohr, well width 0.7 bohr
well depths A, B: 0.9, 0.5 hartree
ion positions A, B: 0.0, 2.4 bohr
band gap: 0.2663 hartree
Perturbative charges (e) on N k points; curvature in 1/m_e
  N      Z_A        Z_B        sum S      2*mean curvature
  4  -1.780421   1.751824   -2.860e-02   -2.860e-02
  6  -1.742137   1.740542   -1.595e-03   -1.595e-03
  8  -1.739994   1.739909   -8.484e-05   -8.484e-05
 12  -1.739874   1.739873   -2.227e-07   -2.133e-07
 16  -1.739873   1.739873   -5.538e-10    3.824e-09
converged (N=60) Z_A, Z_B: -1.739873, 1.739873 e
Berry phase, extrapolated Z_A, Z_B: -1.739873, 1.739873 e
Berry phase, N=4: Z_A, Z_B: -1.739749, 1.739749 e
Berry phase, N=4: |sum| below 1e-7 e: True
rigid translation t: 0.1 bohr, N=4 perturbative charges
false cell dipole S*t: -2.8597e-03 e bohr = -2.425e-32 C m
false 1D polarization S*t/a: -4.7661e-04 e
direct Berry change below 1e-9 e bohr: True
relative displacement 0.1 bohr, cell dipole in e bohr:
  N=4 charges, A moves +t: -0.178042
  N=4 charges, B moves -t: -0.175182
  N=4 charges after equal-share correction: -0.176612
  converged linear charge: -0.173987
  direct Berry phase N=60, A moves +t: -0.168035
  direct Berry phase N=60, B moves -t: -0.168035
corrected N=4 charges Z_A, Z_B: -1.766123, 1.766123 e
coarse grid: 7 points, step 0.8571 bohr
coarse-grid Z_A, Z_B, sum: -1.704913, 1.730881, 2.5968e-02 e
shift/step, computed dipole change, linear S*t (e bohr)
  0.05   1.0436e-03   1.1129e-03
  0.25   2.5013e-03   5.5646e-03
  0.50  -2.1015e-03   1.1129e-02
  0.75  -4.5979e-03   1.6694e-02
  1.00   0.0000e+00   2.2258e-02
OH- RHF/6-31G, H at (0.6, 1.0, 1.4), bond 1.8221 bohr
tensor elements xx, yy, zz, xy, xz, yz (e)
  O    -1.1339  -0.9363  -0.6399   0.1853   0.2594   0.4323
  H     0.1339  -0.0637  -0.3601  -0.1853  -0.2594  -0.4323
  sum  -1.0000  -1.0000  -1.0000   0.0000   0.0000   0.0000
largest deviation of sum from -1 times unit tensor: 2.0e-12 e
all tests passed
```
